# What a small last change says about the remaining SCF error

An iteration produces \(x_0,x_1,x_2,\dots\) with limit \(x^*\). Define the error and the last change by

\[
e_n=x_n-x^*,\qquad d_n=x_n-x_{n-1}.
\]

The change \(d_n\) is the step that led to the current iterate \(x_n\). A program can compute \(d_n\), but not \(e_n\), because \(x^*\) is unknown. The numerical results quoted below come from the numerical check.

## Part (a): error from change

**Question.** Suppose \(e_n=r\,e_{n-1}\) with a constant real \(r\), \(0<|r|<1\), and \(e_0\neq0\). Express the remaining distance \(x^*-x_n\) through \(d_n\) and \(r\). Interpret the result as a sum. What survives if \(e_n/e_{n-1}\) merely tends to \(r\)?

**Answer.** The limit cancels from the difference of two iterates, so \(d_n=e_n-e_{n-1}\). Inserting \(e_{n-1}=e_n/r\) gives

\[
d_n=e_n\left(1-\frac1r\right)=-\,e_n\,\frac{1-r}{r}.
\]

Since \(x^*-x_n=-e_n\),

\[
\boxed{x^*-x_n=\frac{r}{1-r}\,d_n .}
\]

The remaining distance is also the sum of all changes still to come. Each change is \(r\) times its predecessor, because \(d_{n+1}=e_{n+1}-e_n=r(e_n-e_{n-1})=r\,d_n\). Hence

\[
x^*-x_n=\sum_{k=1}^{\infty}d_{n+k}=d_n\,(r+r^2+\cdots)=\frac{r}{1-r}\,d_n .
\]

The sum starts at \(r\), not at 1, because \(d_n\) has already been made.

If the ratio varies, set \(q_n=e_n/e_{n-1}\), with nonzero errors. At every step with \(q_n\neq1\), the first derivation holds with \(q_n\) in place of \(r\):

\[
x^*-x_n=\frac{q_n}{1-q_n}\,d_n .
\]

If \(q_n\to r\), then \((x^*-x_n)/d_n\to r/(1-r)\). The boxed relation is then asymptotic.

## Part (b): a criterion of \(10^{-6}\)

**Question.** The iteration stops when \(|d_n|<10^{-6}\). How large can the error be for \(r=0.99\)? What change would guarantee an error below \(10^{-6}\), and how many more steps does this cost? Compare with \(r=0.5\) and \(r=-0.99\).

**Answer.** For \(r=0.99\) the factor is \(0.99/0.01=99\). A change at the threshold leaves an error of

\[
99\times10^{-6}=9.9\times10^{-5},
\]

about a hundred times the number the criterion suggests. For an error below \(10^{-6}\), the change must fall below \(10^{-6}/99=1.01\times10^{-8}\). The number \(k\) of further steps follows from \(99\times10^{-6}\,r^k=10^{-6}\):

\[
k=\frac{\ln 99}{-\ln 0.99}=457.2 .
\]

For \(r=0.5\) the factor is 1, so change and error are equal in size. For positive \(r\), the error exceeds the last change when \(r>1-r\), that is, when \(r>1/2\).

For \(r=-0.99\) the factor is \(-0.99/1.99=-0.4975\). The minus sign says that the limit lies back towards the previous iterate, and the error is about half the last change. Convergence is as slow as for \(r=+0.99\), but the criterion is now safe. The danger is slow approach from one side, where many small steps add up instead of cancelling.

## Part (c): many variables

**Question.** Let the iterates be vectors, with \(|e_n|=\rho\,|e_{n-1}|\), \(0<\rho<1\), and no information about directions. Between which limits does \(|e_n|/|d_n|\) lie? Which limit survives if only \(|e_n|\le\rho\,|e_{n-1}|\) is known?

**Answer.** Apply the triangle inequality to \(d_n=e_n-e_{n-1}\), with \(|e_{n-1}|=|e_n|/\rho\):

\[
|d_n|\le|e_{n-1}|+|e_n|=|e_n|\,\frac{1+\rho}{\rho},\qquad
|d_n|\ge|e_{n-1}|-|e_n|=|e_n|\,\frac{1-\rho}{\rho}.
\]

Therefore

\[
\frac{\rho}{1+\rho}\le\frac{|e_n|}{|d_n|}\le\frac{\rho}{1-\rho}.
\]

The upper limit is reached when successive errors are parallel, the lower one when they are opposite. At \(\rho=0.99\) the range is 0.4975 to 99.

If only \(|e_n|\le\rho\,|e_{n-1}|\) is known, then \(|e_{n-1}|\ge|e_n|/\rho\). The second inequality for \(|d_n|\) still holds, and with it the upper limit on the error. The lower limit is lost, since the new error may be arbitrarily small. Here \(\rho\) must bound the shrinking of the norm in the step at hand. The largest eigenvalue magnitude of the iteration matrix does not do so when that matrix is non-normal: for the matrix with rows \((0.9,\,1)\) and \((0,\,0.9)\), started from \((0,1)\), the ratio \(|e_n|/|d_n|\) reaches about 100, whereas \(\rho=0.9\) would give 9.

## Part (d): where \(r\) comes from in an SCF calculation

**Question.** Two electrons of opposite spin occupy one spatial orbital on two sites. The hopping amplitude is \(-t\), the site energies are \(+\Delta/2\) and \(-\Delta/2\), and the on-site repulsion is \(U\). In restricted mean field, each electron feels the potential \(Un_i/2\) on site \(i\), where \(n_i\) is the total occupation. Let \(m=n_2-n_1\). Find the output charge difference \(f(m)\) and its slope. For the linear mixing

\[
m_{n+1}=m_n+\alpha\,[f(m_n)-m_n],
\]

find \(r\) near the fixed point \(m^*\). Take \(t=1\) eV, \(\Delta=2\) eV, \(U=4\) eV, for which \(m^*=0.653986\) electrons. Which \(\alpha\) gives \(r=0.99\)?

**Answer.** From \(n_1+n_2=2\), the occupations are \(n_1=1-m/2\) and \(n_2=1+m/2\). The two diagonal elements of the mean-field Hamiltonian differ by

\[
w=\Delta+\frac U2(n_1-n_2)=\Delta-\frac{Um}{2}.
\]

Their average does not affect the orbital. With real amplitudes \(c_1=\cos\varphi\), \(c_2=\sin\varphi\), the orbital energy relative to this average is

\[
\frac w2(c_1^2-c_2^2)-2t\,c_1c_2=\frac w2\cos2\varphi-t\sin2\varphi .
\]

This is the scalar product of \((w/2,-t)\) with the unit vector \((\cos2\varphi,\sin2\varphi)\). It is lowest when the two are antiparallel, so \(\cos2\varphi=-w/\sqrt{w^2+4t^2}\). Two electrons give \(f=2(c_2^2-c_1^2)=-2\cos2\varphi\), hence

\[
f(m)=\frac{2w}{\sqrt{w^2+4t^2}} .
\]

For the slope,

\[
\frac{df}{dw}=\frac{2}{(w^2+4t^2)^{1/2}}-\frac{2w^2}{(w^2+4t^2)^{3/2}}=\frac{8t^2}{(w^2+4t^2)^{3/2}},
\]

and \(dw/dm=-U/2\), so

\[
f'(m)=-\frac{4Ut^2}{(w^2+4t^2)^{3/2}} .
\]

The slope is negative because charge added to site 2 raises its potential and drives charge away.

Now put \(m_n=m^*+e_n\) and expand to first order, \(f(m_n)\approx m^*+f'(m^*)e_n\). The mixing rule becomes

\[
e_{n+1}\approx e_n+\alpha\,[f'(m^*)-1]\,e_n,\qquad
r=1-\alpha\,[1-f'(m^*)].
\]

At the fixed point \(w=0.692\) eV and \(f'(m^*)=-1.68796\). Without damping, \(\alpha=1\), one has \(r=f'(m^*)\), whose magnitude exceeds 1, and small errors grow. For \(r=0.99\),

\[
\alpha=\frac{1-0.99}{1+1.68796}=0.00372 .
\]

This is far more damping than the model needs; it is chosen to produce slow convergence. With \(\alpha=0.3\), \(r=1-0.3\times2.68796=0.1936\).

## Part (e): the criterion in the SCF run

**Question.** Both runs start from \(m_0=0\) and stop at \(|d_n|<10^{-6}\) electrons. With \(\alpha=0.00372029\), the six-figure value for \(r=0.99\), the last change is \(9.956\times10^{-7}\); with \(\alpha=0.3\) it is \(5.170\times10^{-7}\). Predict the errors and compare them with the true ones. Why is the first run so misleading?

**Answer.** The predictions, in electrons, are

\[
99\times9.956\times10^{-7}=9.86\times10^{-5},\qquad
\frac{0.1936}{0.8064}\times5.170\times10^{-7}=1.24\times10^{-7}.
\]

Measured against an independently solved fixed point, the errors are \(9.857\times10^{-5}\) after 898 steps and \(1.241\times10^{-7}\) after 10 steps. The same criterion leaves errors that differ by a factor of about 800. In the slow run, 457 further steps bring the true error below \(10^{-6}\), in line with part (b): the run stops at an error of \(9.857\times10^{-5}\), slightly below the worst case \(9.9\times10^{-5}\), so the count is \(\ln 98.57/(-\ln 0.99)=456.8\), or 457 whole steps.

The change is \(\alpha\) times the mismatch between output and input, \(d_n=\alpha[f(m_{n-1})-m_{n-1}]\). In the slow run this mismatch is still

\[
\frac{9.956\times10^{-7}}{0.00372}=2.7\times10^{-4}\ \text{electrons}.
\]

The small \(\alpha\) makes the change about 270 times smaller than this mismatch, so the criterion is met while the mismatch is still far above \(10^{-6}\). Testing the mismatch itself removes this factor. To first order the mismatch equals \(-[1-f'(m^*)]\,e_{n-1}\), so here it is 2.7 times the error of the input in magnitude. This safety depends on the slope: the error is the mismatch times \(1/[1-f'(m^*)]\), which is large when \(f'(m^*)\) is near \(+1\). In the same model with attraction, \(U=-1.9\) eV and \(\Delta=0.01\) eV, the slope is \(0.938\) and the error is 16 times the mismatch.

## Part (f): an energy criterion

**Question.** Let \(E(m)\) be the energy of the determinant with charge difference \(m\). Show that it is stationary at \(m^*\). In the slow run, what energy error and what charge error remain when the energy changes by less than \(10^{-6}\) eV?

**Answer.** The orbital has \(c_1^2=(1-m/2)/2\) and \(c_2^2=(1+m/2)/2\), so \(2c_1c_2=s\) with \(s=\sqrt{1-m^2/4}\). The site energies contribute \(\Delta(c_1^2-c_2^2)=-\Delta m/2\), the hopping \(-4t\,c_1c_2=-2ts\), and the repulsion \(U(c_1^4+c_2^4)=U/2+Um^2/8\). Thus

\[
E(m)=-2ts-\frac{\Delta m}{2}+\frac U2+\frac{Um^2}{8}.
\]

With \(ds/dm=-m/(4s)\),

\[
E'(m)=\frac{tm}{2s}-\frac\Delta2+\frac{Um}{4}=\frac12\left(\frac{tm}{s}-w\right).
\]

At self-consistency \(m=2w/\sqrt{w^2+4t^2}\), which gives \(s=2t/\sqrt{w^2+4t^2}\). Then \(tm/s=w\) and \(E'(m^*)=0\). A second derivative, using \(s^2+m^2/4=1\), gives

\[
E''=\frac t2\left(\frac1s+\frac{m^2}{4s^3}\right)+\frac U4=\frac{t}{2s^3}+\frac U4 ,
\]

which is 1.592 eV per electron squared at \(m^*\). This is a minimum among restricted determinants only. At \(U=4t\) a spin-polarized determinant lies lower (\(-0.618\) eV against \(-0.330\) eV), and the exact charge difference is 0.294 electrons. All errors quoted here are distances to the restricted fixed point, not to the true ground state.

To leading order the energy error is therefore \(\delta E_n=\tfrac12E''e_n^2\). It shrinks by \(r^2\) per step, so part (a) applies with \(r^2\) in place of \(r\):

\[
\frac{\delta E_n}{|E_n-E_{n-1}|}\approx\frac{r^2}{1-r^2}=\frac{0.9801}{0.0199}=49.25 .
\]

The run stops at step 462 with an energy error of \(4.92\times10^{-5}\) eV; the measured ratio is 49.38, slightly above the leading-order value, which it approaches as the error shrinks (49.26 at step 700). The charge error follows by inverting the quadratic law:

\[
|e_n|\approx\sqrt{\frac{2\,\delta E_n}{E''}}=\sqrt{\frac{2\times4.925\times10^{-5}}{1.592}}=7.9\times10^{-3}\ \text{electrons},
\]

in agreement with the measured \(7.87\times10^{-3}\). This is about 80 times the charge error left by the charge criterion. These numbers use the energy of the input determinant, \(E(m_n)\); with the output determinant, \(E(f(m_n))\), the run stops at step 514 and the charge error of \(m_n\) is \(4.7\times10^{-3}\). The two thresholds carry different units, so their equal numerical values do not make them equally strict.

## Part (g): estimating the error in practice

**Question.** How can \(r\) be estimated from the iterates alone? Use this to improve \(x_n\), and state how the method can fail.

**Answer.** Since \(d_n=r\,d_{n-1}\), take \(\hat r=d_n/d_{n-1}\). Then \(\hat r/(1-\hat r)=d_n/(d_{n-1}-d_n)\), and the estimated limit is

\[
x^*\approx x_n+\frac{d_n^2}{d_{n-1}-d_n}.
\]

When the slow run stops under the charge criterion, \(\hat r=0.9900006\) and the estimated error is \(9.857\times10^{-5}\) electrons. Extrapolation reduces the true error to \(2.9\times10^{-9}\).

There are two weaknesses. First, the derivative of \(r/(1-r)\) is \(1/(1-r)^2\), which is \(10^4\) at \(r=0.99\). Shifting \(r\) to 0.989 or 0.991 changes the factor to 89.9 or 110.1.

Second, a rapidly decaying error component can hide a slow one. Take \(e_n=0.5^n+0.001\times0.99^n\). At \(n=12\) the changes give \(\hat r=0.509\) and an estimated error of \(2.6\times10^{-4}\), while the true error is \(1.13\times10^{-3}\). The slow component already dominates the error, but its last change is 99 times smaller than itself, so the fast component still dominates the changes. It is not enough for the slow component to dominate the changes. The estimate divides by \(d_{n-1}-d_n\), and a component with ratio \(r\) contributes \((1-r)/r\) times its own last change to this difference: the full change for \(r=0.5\), but only \(1/99\) of it for \(r=0.99\). Once the slow component carries most of the error, the estimate becomes reliable only when that component also dominates these differences of successive changes. Here that requires the fast change to be well below \(1/99\) of the slow change.

## Values computed for the example and the checks

```
Affine sequences, start 0, limit 1, stop at change < 1e-6
r= 0.10: factor   0.1111, stop step 7, |change| 9.000e-07, |error| 1.000e-07
r= 0.50: factor   1.0000, stop step 20, |change| 9.537e-07, |error| 9.537e-07
r= 0.90: factor   9.0000, stop step 111, |change| 9.261e-07, |error| 8.335e-06
r= 0.99: factor  99.0000, stop step 918, |change| 9.942e-07, |error| 9.843e-05
r=-0.99: factor  -0.4975, stop step 1445, |change| 9.910e-07, |error| 4.930e-07
Vector error/change at rho=0.99: min 0.4975, right angle 0.7035, max 99.0000
Dimer: t=1.0 eV, gap=2.0 eV, U=4.0 eV
Self-consistent m: 0.653985661 electrons
w at self-consistency: 0.692029 eV
Slope of output map: -1.687961
Undamped error growth in 5 steps: 13.74
Energy at self-consistency: -0.33019068 eV
Energy curvature: 1.592431 eV per electron^2
Mixing fraction 0.003720: r predicted 0.990000, measured 0.990000
  stop step 898, change 9.9561e-07, true error 9.8568e-05 electrons
  error/change 99.0029, r/(1-r) 99.0000
Mixing fraction 0.300000: r predicted 0.193612, measured 0.193612
  stop step 10, change 5.1703e-07, true error 1.2414e-07 electrons
  error/change 0.2401, r/(1-r) 0.2401
Extra steps to true error < 1e-6: 457, formula 457.21
Tightened change threshold: 1.0101e-08 electrons
  true error there: 9.9778e-07 electrons
r from last two changes: 0.9900006
Estimated remaining error: 9.8571e-05 electrons
Error after extrapolation: 2.9e-09 electrons
Factor at r=0.989: 89.91, at r=0.991: 110.11
Energy criterion 1e-6 eV: stop step 462, change 9.9732e-07 eV
  true energy error 4.9249e-05 eV, ratio 49.381
  r^2/(1-r^2): 49.251
  charge error 7.8668e-03, from curvature 7.8647e-03 electrons
Two modes, step 12: apparent r 0.5089, estimated error 2.623e-04, true 1.131e-03
```
